# Free and Clamped Electro-Optic Tensors and Their Modulation-Frequency Ranges: a program that tests the result

```python
"""
Result under test, for a homogeneous piezoelectric crystal in a weak field E:
    r_free[ij,k] = r_clamped[ij,k] + sum_mn p[ij,mn] d[k,mn]
B = inverse optical dielectric tensor; r = dB/dE; p = dB/d(strain) at fixed E
with relaxed ions; d = d(strain)/dE at zero stress.
The model enthalpy H depends on x = (u, s, E): u = three ionic coordinates,
s = six engineering strains (xx,yy,zz,2yz,2xz,2xy), E = reduced field.
Hartree atomic units are used for the crystal, SI units for sample acoustics.
The frequency ranges are tested with wave equations and ionic dynamics.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.sparse.linalg import spsolve
from scipy.integrate import solve_ivp

# Round model parameters (atomic units)
U0, KAPPA, LAM, ZCH = 0.3, 1.0e-4, 4.0e-5, 0.016
C11, C12, C44 = 0.008, 0.0035, 0.004
G11, G12, G44, FE = 8.0e-4, -1.0e-4, 6.0e-4, -0.02
EPS0, A1, A2 = 6.0, -3.0, -1.0
M11, M12, M44 = 4.0, 3.0, 1.0
B1, B2 = -1.0, -1.4
I3 = np.eye(3)
IU, IS, IE = list(range(3)), list(range(3, 9)), list(range(9, 12))
PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


def strain_matrix(s):
    return np.array([[s[0], s[5]/2, s[4]/2],
                     [s[5]/2, s[1], s[3]/2],
                     [s[4]/2, s[3]/2, s[2]]])


def enthalpy(x):
    """Electric enthalpy per reference volume at fixed electrode voltage."""
    u, s, er = x[:3], x[3:9], x[9:]
    eta = strain_matrix(s)
    deform = I3 + eta
    jac = np.linalg.det(deform)
    field = np.linalg.solve(deform, er)
    u2 = u*u
    usq = u2.sum()
    du2 = u2 - np.array([0, 0, U0**2])
    well = (KAPPA/(8*U0**2)*(usq - U0**2)**2
            + LAM/U0**2*(u2[0]*u2[1] + u2[1]*u2[2] + u2[2]*u2[0]))
    elastic = (0.5*C11*(s[:3]**2).sum() + 0.5*C44*(s[3:]**2).sum()
               + C12*(s[0]*s[1] + s[1]*s[2] + s[2]*s[0]))
    axial = s[:3] @ du2
    trace = s[:3].sum()
    coupling = (-G11*axial - G12*(trace*du2.sum() - axial)
                - G44*(s[3]*u[1]*u[2] + s[4]*u[0]*u[2] + s[5]*u[0]*u[1]))
    diag = np.diag(s[:3])
    eps = ((EPS0 + A2*usq - M12*trace)*I3 + A1*np.outer(u, u)
           - (M11 - M12)*diag - 2*M44*(eta - diag))
    polar = -er @ (ZCH*u + FE*(eta @ u))
    optic = -jac*(field @ eps @ field/(8*np.pi)
                  + B1*(u @ field)*(field @ field) + B2*(u @ field**3))
    return well + elastic + coupling + polar + optic


def grad(x, idx=range(12)):
    """Derivatives of the enthalpy by complex steps."""
    out = []
    for i in idx:
        y = np.array(x, dtype=complex)
        y[i] += 1e-20j
        out.append(enthalpy(y).imag/1e-20)
    return np.array(out)


def unit(i, size):
    v = np.zeros(12)
    v[i] = size
    return v


def impermeability(x):
    """Inverse optical permittivity: second field derivative, u and s frozen."""
    h = 1e-2
    k = np.array([-(grad(x + unit(j, h), IE) - grad(x - unit(j, h), IE))/(2*h)
                  for j in IE]).T
    f = I3 + strain_matrix(x[3:9])
    return np.linalg.inv(4*np.pi*f @ k @ f/np.linalg.det(f))


def relax(x, free, target=None):
    """Newton solution of dH/dx = target for the free variables."""
    x = np.array(x, dtype=float)
    target = np.zeros(len(free)) if target is None else target
    size = 1.0
    for _ in range(20):
        h = 1e-5
        jacobian = np.array([(grad(x + unit(j, h), free)
                              - grad(x - unit(j, h), free))/(2*h)
                             for j in free]).T
        step = np.linalg.solve(jacobian, target - grad(x, free))
        x[free] += step
        size = np.abs(step).max()
        if size < 1e-13:
            break
    assert size < 1e-11
    return x


def close(a, b, tol):
    return np.max(np.abs(np.asarray(a) - b)) < tol*np.max(np.abs(b))


# Reference state: a local minimum, not the lowest one
# (with relaxed strain, H is lower at u = 0.445 bohr along x)
x0 = np.zeros(12)
x0[2] = U0
assert np.abs(grad(x0, IU + IS)).max() < 1e-15
h = 1e-4
hess = np.array([(grad(x0 + unit(j, h)) - grad(x0 - unit(j, h)))/(2*h)
                 for j in range(12)]).T
assert np.linalg.eigvalsh(hess[:9, :9]).min() > 0

# Linear-response formulas from partial derivatives at the reference state
bx = np.stack([(impermeability(x0 + unit(j, h))
                - impermeability(x0 - unit(j, h)))/(2*h)
               for j in range(12)], axis=-1)
kinv = np.linalg.inv(hess[:3, :3])
zmat, lam = -hess[:3, 9:], -hess[:3, 3:9]
r_el = bx[:, :, 9:]
r_ion = bx[:, :, :3] @ (kinv @ zmat)
r_cl = r_el + r_ion
p_ci = bx[:, :, 3:9]
p = p_ci + bx[:, :, :3] @ (kinv @ lam)
e = -hess[9:, 3:9] + zmat.T @ kinv @ lam
stiff = hess[3:9, 3:9] - lam.T @ kinv @ lam
comp = np.linalg.inv(stiff)
d = e @ comp
eps_s = 4*np.pi*(-hess[9:, 9:] + zmat.T @ kinv @ zmat)
p_d = p - 4*np.pi*r_cl @ (np.linalg.inv(eps_s) @ e)
p4, d3 = np.zeros((3, 3, 3, 3)), np.zeros((3, 3, 3))
for m, (a, b) in enumerate(PAIRS):
    p4[:, :, a, b] = p4[:, :, b, a] = p[:, :, m]
    d3[:, a, b] = d3[:, b, a] = d[:, m]*(1.0 if m < 3 else 0.5)
r_formula = r_cl + np.einsum('ijmn,kmn->ijk', p4, d3)

# Definitions: constrained relaxations in finite field or finite strain
de, ds = 2e-6, 1e-5
r_free, r_fix = np.zeros((3, 3, 3)), np.zeros((3, 3, 3))
d_direct = np.zeros((3, 6))
for k in range(3):
    plus = relax(x0 + unit(9 + k, de), IU + IS)
    minus = relax(x0 - unit(9 + k, de), IU + IS)
    r_free[:, :, k] = (impermeability(plus) - impermeability(minus))/(2*de)
    d_direct[k] = (plus[3:9] - minus[3:9])/(2*de)
    plus = relax(x0 + unit(9 + k, de), IU)
    minus = relax(x0 - unit(9 + k, de), IU)
    r_fix[:, :, k] = (impermeability(plus) - impermeability(minus))/(2*de)
p_direct = np.stack([(impermeability(relax(x0 + unit(3 + m, ds), IU))
                      - impermeability(relax(x0 - unit(3 + m, ds), IU)))/(2*ds)
                     for m in range(6)], axis=-1)
assert close(r_fix, r_cl, 1e-4)
assert close(p_direct, p, 1e-4)
assert close(d_direct, d, 1e-4)
assert close(r_free, r_formula, 1e-4)

# Direct piezoelectric effect: electrode charge produced by a stress zz
sig = 1e-7
load = np.zeros(9)
load[5] = sig
charge = [-grad(relax(x0, IU + IS, sgn*load), [11])[0] for sgn in (1, -1)]
d33_charge = (charge[0] - charge[1])/(2*sig)
assert close(d33_charge, d[2, 2], 1e-4)

# Elasto-optic response at fixed electrode charge
fixed = np.concatenate([np.zeros(3), grad(x0, IE)])
pd_direct = (impermeability(relax(x0 + unit(5, ds), IU + IE, fixed))
             - impermeability(relax(x0 - unit(5, ds), IU + IE, fixed)))/(2*ds)
assert close(pd_direct, p_d[:, :, 2], 1e-4)
wrong_ci = (r_cl + p_ci @ d.T)[2, 2, 2]
wrong_d = (r_cl + p_d @ d.T)[2, 2, 2]
assert abs(wrong_ci/r_free[2, 2, 2] - 1) > 0.05
assert abs(wrong_d/r_free[2, 2, 2] - 1) > 0.05

# Sample acoustics: time factor exp(-i omega t), complex stiffness
hartree = const.physical_constants['Hartree energy'][0]
bohr = const.physical_constants['Bohr radius'][0]
au_field = const.physical_constants['atomic unit of electric field'][0]
au_time = const.physical_constants['atomic unit of time'][0]
au_press = hartree/bohr**3
RHO, LBAR, TPLATE, PHI = 6000.0, 0.010, 0.001, 0.02
loss = 1 - 1j*PHI
r_clz, r_frz = r_cl[2, 2, 2], r_formula[2, 2, 2]


def inertia(f, length):
    return RHO*(2*np.pi*f*length)**2/au_press


def mean_strain(w2, modulus, drive, q):
    """Mean strain per mean field; q is the field opposed per unit strain."""
    md = modulus + drive*q
    x = 0.5*np.sqrt(w2/md)
    t = np.tan(x)/x
    return drive/md*t/(1 - drive*q/md*t)


def mean_strain_grid(w2, modulus, drive, q, n=4000):
    """Same quantity from the discretized wave equation with free ends."""
    md = modulus + drive*q
    mass = np.full(n + 1, 1.0/n)
    mass[[0, -1]] /= 2
    springs = np.full(n + 1, 2.0)
    springs[[0, -1]] = 1.0
    off = np.full(n, md*n)
    core = sparse.diags([off, w2*mass - md*n*springs, off], [-1, 0, 1])
    col, row = np.zeros((n + 1, 1)), np.zeros((1, n + 1))
    col[0, 0], col[-1, 0] = -drive, drive
    row[0, 0], row[0, -1] = q, -q
    matrix = sparse.bmat([[core, sparse.csc_matrix(col)],
                          [sparse.csc_matrix(row),
                           sparse.csc_matrix([[1.0]])]], format='csc')
    rhs = np.zeros(n + 2, dtype=complex)
    rhs[-1] = 1.0
    sol = spsolve(matrix.astype(complex), rhs)
    return sol[n] - sol[0]


bar = (loss/comp[0, 0], d[2, 0]/comp[0, 0], 0.0)
plate = (stiff[2, 2]*loss, e[2, 2], 4*np.pi*e[2, 2]/eps_s[2, 2])
c_bar = np.sqrt(au_press/(RHO*comp[0, 0]))
cd = stiff[2, 2] + plate[1]*plate[2]
c_plate = np.sqrt(cd*au_press/RHO)
f_bar, f_plate = c_bar/(2*LBAR), c_plate/(2*TPLATE)
for ratio in (0.1, 0.5, 0.87, 1.6, 5.3, 20.4):
    for system, f1, length in ((bar, f_bar, LBAR), (plate, f_plate, TPLATE)):
        w2 = inertia(ratio*f1, length)
        static = abs(system[1]/system[0])
        assert abs(mean_strain_grid(w2, *system)
                   - mean_strain(w2, *system)) < 2e-3*static


def r_bar(f):
    eta1 = mean_strain(inertia(f, LBAR), *bar)
    stress = bar[0]*eta1 - bar[1]
    return r_clz + p[2, 2] @ ((d[2] + comp[:, 0]*stress)/loss)


def r_plate(f):
    return r_clz + p[2, 2, 2]*mean_strain(inertia(f, TPLATE), *plate)


bar_plateau = r_clz + p[2, 2] @ (d[2] - comp[:, 0]*d[2, 0]/comp[0, 0])
plate_plateau = r_clz + p[2, 2, 2]*e[2, 2]/stiff[2, 2]
scan = np.linspace(0.3, 1.2, 9001)*f_plate
peak = np.abs([r_plate(f) for f in scan])
f_peak = scan[peak.argmax()]
assert abs(r_bar(1e4) - r_frz) < 0.02*r_frz
assert abs(r_plate(1e9) - r_clz) < 0.01*r_clz

# Strain-frozen ionic dynamics; time is measured in 1/omega_TO
MODE_MASS, CELL = 20.0, 430.0
mode_density = MODE_MASS*const.atomic_mass/const.electron_mass/CELL
f_to = np.sqrt(hess[2, 2]/mode_density)/(2*np.pi*au_time)


def r_lattice(ratio):
    return r_el[2, 2, 2] + r_ion[2, 2, 2]/(1 - ratio**2)


amp, b_ref = 1e-6, impermeability(x0)[2, 2]
r_motion = {}
for ratio in (0.3, 3.0):
    def state(t, shift):
        return x0 + unit(2, shift) + unit(11, amp*np.cos(ratio*t))

    times = np.linspace(0, 40*np.pi, 401)
    run = solve_ivp(lambda t, y: [y[1], -grad(state(t, y[0]), [2])[0]/hess[2, 2]],
                    (0, times[-1]), [0.0, 0.0], method='DOP853',
                    t_eval=times, rtol=1e-9, atol=1e-13)
    signal = np.array([impermeability(state(t, y))[2, 2] - b_ref
                       for t, y in zip(times, run.y[0])])/amp
    basis = np.array([np.cos(ratio*times), np.sin(ratio*times), np.cos(times),
                      np.sin(times), np.ones_like(times)]).T
    r_motion[ratio] = np.linalg.lstsq(basis, signal, rcond=None)[0][0]
    assert abs(r_motion[ratio] - r_lattice(ratio)) < 3e-3*abs(r_ion[2, 2, 2])

pmv = 1e12/au_field
eps_opt = np.linalg.inv(impermeability(x0))
print(f"inputs u0 {U0} bohr; kappa {KAPPA}, lambda {LAM}, Z {ZCH} a.u.")
print(f"inputs C11 {C11}, C12 {C12}, C44 {C44} a.u.")
print(f"inputs g11 {G11}, g12 {G12}, g44 {G44}, f {FE} a.u.")
print(f"inputs eps0 {EPS0}, a1 {A1}, a2 {A2} a.u.")
print(f"inputs m11 {M11}, m12 {M12}, m44 {M44}; b1 {B1}, b2 {B2} a.u.")
print(f"optical eps xx, zz: {eps_opt[0,0]:.4f}, {eps_opt[2,2]:.4f}")
print(f"static clamped eps xx, zz: {eps_s[0,0]:.3f}, {eps_s[2,2]:.3f}")
print(f"relaxed C11, C12, C13: {stiff[0,0]:.6f}, {stiff[0,1]:.6f}, "
      f"{stiff[0,2]:.6f} a.u.")
print(f"relaxed C33, C44: {stiff[2,2]:.6f}, {stiff[4,4]:.6f} a.u.")
print(f"e31, e33, e15: {e[2,0]:.5f}, {e[2,2]:.5f}, {e[0,4]:.5f} a.u.")
print(f"d31, d33, d15 (engineering): {d[2,0]:.4f}, {d[2,2]:.4f}, "
      f"{d[0,4]:.4f} a.u.")
print(f"d33 from charge under stress: {d33_charge:.4f} a.u.")
print(f"p zz,xx; zz,zz: {p[2,2,0]:.4f}; {p[2,2,2]:.4f}")
print(f"p xx,xx; xx,yy; xx,zz: {p[0,0,0]:.4f}; {p[0,0,1]:.4f}; "
      f"{p[0,0,2]:.4f}")
print(f"p xz,xz: {p[0,2,4]:.4f}")
for name, (i, j, k) in (("zz,z", (2, 2, 2)), ("xx,z", (0, 0, 2)),
                        ("xz,x", (0, 2, 0))):
    print(f"r {name} electronic, ionic: {r_el[i,j,k]:.4f}, "
          f"{r_ion[i,j,k]:.4f} a.u.")
    print(f"r {name} clamped, p*d: {r_cl[i,j,k]:.4f}, "
          f"{r_formula[i,j,k]-r_cl[i,j,k]:.4f} a.u.")
    print(f"r {name} free formula, relaxed: {r_formula[i,j,k]:.4f}, "
          f"{r_free[i,j,k]:.4f} a.u.")
    print(f"r {name} clamped, free: {r_cl[i,j,k]*pmv:.2f}, "
          f"{r_formula[i,j,k]*pmv:.2f} pm/V")
print(f"p zz,zz clamped-ion; fixed charge: {p_ci[2,2,2]:.4f}; "
      f"{p_d[2,2,2]:.4f}")
print(f"wrong r zz,z from clamped-ion p: {wrong_ci:.4f} a.u.")
print(f"wrong r zz,z from fixed-charge p: {wrong_d:.4f} a.u.")
print(f"density {RHO:.0f} kg/m^3; elastic loss {PHI}")
print(f"bar length {LBAR*1e3:.0f} mm; plate thickness {TPLATE*1e3:.0f} mm")
print(f"sound speed bar, plate: {c_bar:.0f}, {c_plate:.0f} m/s")
print(f"bar first resonance: {f_bar/1e3:.1f} kHz")
print(f"plate c/(2t): {f_plate/1e6:.3f} MHz; k^2: {plate[1]*plate[2]/cd:.4f}")
print(f"bar |r zz,z| at 10 kHz: {abs(r_bar(1e4)):.4f} a.u.")
print(f"bar |r zz,z| at first resonance: {abs(r_bar(f_bar)):.2f} a.u.")
print(f"bar ideal length-clamped value: {bar_plateau:.4f} a.u.")
print(f"plate ideal laterally clamped value: {plate_plateau:.4f} a.u.")
print(f"plate peak: {f_peak/1e6:.3f} MHz, |r zz,z| {peak.max():.2f} a.u.")
for f in (1e7, 1e8, 1e9):
    print(f"plate at {f/1e6:.0f} MHz: |r zz,z| {abs(r_plate(f)):.4f}, "
          f"|r-r_clamped| {abs(r_plate(f)-r_clz):.4f} a.u.")
print(f"mode mass {MODE_MASS:.0f} u; cell volume {CELL:.0f} bohr^3")
print(f"TO frequency: {f_to/1e12:.3f} THz")
print(f"r zz,z at 0.1 f_TO, frozen strain: {r_lattice(0.1):.4f} a.u.")
for ratio in (0.3, 3.0):
    print(f"r zz,z at {ratio} f_TO formula, motion: {r_lattice(ratio):.4f}, "
          f"{r_motion[ratio]:.4f} a.u.")
print(f"r zz,z at 10 f_TO: {r_lattice(10.0):.4f} a.u.")
print("checks complete")
```

Output:

```
inputs u0 0.3 bohr; kappa 0.0001, lambda 4e-05, Z 0.016 a.u.
inputs C11 0.008, C12 0.0035, C44 0.004 a.u.
inputs g11 0.0008, g12 -0.0001, g44 0.0006, f -0.02 a.u.
inputs eps0 6.0, a1 -3.0, a2 -1.0 a.u.
inputs m11 4.0, m12 3.0, m44 1.0; b1 -1.0, b2 -1.4 a.u.
optical eps xx, zz: 5.9100, 5.6400
static clamped eps xx, zz: 46.122, 37.810
relaxed C11, C12, C13: 0.007964, 0.003464, 0.003788 a.u.
relaxed C33, C44: 0.005696, 0.003595 a.u.
e31, e33, e15: -0.00960, 0.07080, 0.03300 a.u.
d31, d33, d15 (engineering): -8.8711, 24.2288, 9.1794 a.u.
d33 from charge under stress: 24.2288 a.u.
p zz,xx; zz,zz: 0.0490; 0.4879
p xx,xx; xx,yy; xx,zz: 0.1042; 0.0756; 0.1683
p xz,xz: 0.0908
r zz,z electronic, ionic: 1.7066, 12.0718 a.u.
r zz,z clamped, p*d: 13.7784, 10.9512 a.u.
r zz,z free formula, relaxed: 24.7296, 24.7299 a.u.
r zz,z clamped, free: 26.79, 48.09 pm/V
r xx,z electronic, ionic: 0.2159, 2.7485 a.u.
r xx,z clamped, p*d: 2.9644, 2.4838 a.u.
r xx,z free formula, relaxed: 5.4482, 5.4482 a.u.
r xx,z clamped, free: 5.76, 10.60 pm/V
r xz,x electronic, ionic: 0.2262, 5.4001 a.u.
r xz,x clamped, p*d: 5.6263, 0.8331 a.u.
r xz,x free formula, relaxed: 6.4594, 6.4595 a.u.
r xz,x clamped, free: 10.94, 12.56 pm/V
p zz,zz clamped-ion; fixed charge: 0.1257; 0.1637
wrong r zz,z from clamped-ion p: 15.1519 a.u.
wrong r zz,z from fixed-charge p: 16.0942 a.u.
density 6000 kg/m^3; elastic loss 0.02
bar length 10 mm; plate thickness 1 mm
sound speed bar, plate: 5089, 6008 m/s
bar first resonance: 254.4 kHz
plate c/(2t): 3.004 MHz; k^2: 0.2263
bar |r zz,z| at 10 kHz: 24.7288 a.u.
bar |r zz,z| at first resonance: 85.22 a.u.
bar ideal length-clamped value: 22.7103 a.u.
plate ideal laterally clamped value: 19.8429 a.u.
plate peak: 2.699 MHz, |r zz,z| 267.85 a.u.
plate at 10 MHz: |r zz,z| 12.3164, |r-r_clamped| 1.4673 a.u.
plate at 100 MHz: |r zz,z| 13.6806, |r-r_clamped| 0.1479 a.u.
plate at 1000 MHz: |r zz,z| 13.7784, |r-r_clamped| 0.0090 a.u.
mode mass 20 u; cell volume 430 bohr^3
TO frequency: 7.146 THz
r zz,z at 0.1 f_TO, frozen strain: 13.9004 a.u.
r zz,z at 0.3 f_TO formula, motion: 14.9723, 14.9724 a.u.
r zz,z at 3.0 f_TO formula, motion: 0.1976, 0.1976 a.u.
r zz,z at 10 f_TO: 1.5847 a.u.
checks complete
```
